**Uniaxial Froehlich coupling and its cubic approximation in GaN**

The program tests the coupling $|M_\nu|^2=e^2\hbar\omega_\nu C_\nu/(2\varepsilon_0Vq^2)$, where $\omega_\nu$ is a root of $\varepsilon(\omega,\theta)=0$, $C_\nu=2/(\omega_\nu\partial\varepsilon/\partial\omega)$, $\theta$ is the angle of the phonon wave vector $q$ to the $c$ axis, and $V$ is the volume. It asserts that the closed form agrees with three-dimensional lattice eigenvectors and that the summed coupling equals the static lattice relaxation. It also asserts that the TO-like coupling vanishes for equal transverse frequencies and approaches its weak-anisotropy formula. Rates from an integral over phonon directions are compared with an independent integral over final electron states. Central differences confirm that the direction-averaged rate has no first-order error at 200 meV and 300 K, and that the corrections along and across $c$ have the ratio $-2$. For rough GaN parameters the output shows a cubic error of 0.1 % at 200 meV and 300 K. For undamped phonons, as assumed here, the cubic rate at 80 meV and 77 K misses 99.9 % of the polar optical scattering, because TO-like emission is absent from it. Phonon damping lets the cubic lattice emit below the LO energy too, and a constant damping of 0.3 meV would already reduce this error to about 40 %.

## Check in Python

```python
"""Froehlich coupling in a uniaxial polar crystal (Loudon model), example GaN.

Result under test: with eps(w,theta) = sin^2 eps_perp(w) + cos^2 eps_z(w),
an electron couples to each root w of eps = 0 with strength
  |M|^2 = e^2 hbar w C / (2 eps0 V q^2),   C = 2 / (w d eps/d w),
and a cubic model with (2 perp + z)/3 averages has no first-order error in
the direction-averaged scattering rate.
Symbols: L, T = squared longitudinal and transverse phonon energies (meV^2);
e = high-frequency dielectric constant; suffix p = perpendicular to c, z = along c;
theta = angle of q to c; beta = angle of the electron wave vector to c;
branch 0 = TO-like, 1 = LO-like; sign +1 = emission, -1 = absorption.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, qe, eps0, kB = sc.hbar, sc.e, sc.epsilon_0, sc.k
meV = 1e-3 * qe
Crystal = namedtuple("Crystal", "Lp Lz Tp Tz ep ez")
# rough typical values for GaN
gan = Crystal(92.0**2, 91.0**2, 69.0**2, 66.0**2, 5.2, 5.4)
mass_ratio = 0.20
mass = mass_ratio * sc.m_e


def dielectric(cr, c2):
    """High-frequency and static dielectric constants along q."""
    s2 = 1 - c2
    return (s2*cr.ep + c2*cr.ez,
            s2*cr.ep*cr.Lp/cr.Tp + c2*cr.ez*cr.Lz/cr.Tz)


def modes(cr, c2):
    """Closed form: [(X, C) TO-like, (X, C) LO-like], X = squared energy."""
    s2 = 1 - c2
    a = s2*cr.ep + c2*cr.ez
    b = s2*cr.ep*(cr.Lp + cr.Tz) + c2*cr.ez*(cr.Lz + cr.Tp)
    d = s2*cr.ep*cr.Lp*cr.Tz + c2*cr.ez*cr.Lz*cr.Tp
    root = np.sqrt(b*b - 4*a*d)
    XT, XL = (b - root)/(2*a), (b + root)/(2*a)
    CT = (XT - cr.Tp)*(XT - cr.Tz)/(a*XT*(XT - XL))
    CL = (XL - cr.Tp)*(XL - cr.Tz)/(a*XL*(XL - XT))
    return [(XT, CT), (XL, CL)]


def lattice(cr, theta, phi):
    """Dynamical matrix and charge vector in three dimensions (eps0 = 1)."""
    n = np.array([np.sin(theta)*np.cos(phi), np.sin(theta)*np.sin(phi),
                  np.cos(theta)])
    charge = np.sqrt([cr.ep*(cr.Lp-cr.Tp)]*2 + [cr.ez*(cr.Lz-cr.Tz)])
    g = charge*n
    einf = dielectric(cr, np.cos(theta)**2)[0]
    return np.diag([cr.Tp, cr.Tp, cr.Tz]) + np.outer(g, g)/einf, g, einf


def eigen_coupling(cr, theta, phi):
    D, g, einf = lattice(cr, theta, phi)
    X, vec = np.linalg.eigh(D)
    return X, (g @ vec)**2/(einf**2*X)


def scaled(cr, lam):
    """Crystal with its anisotropy multiplied by lam about the averages."""
    out = []
    for p, z in ((cr.Lp, cr.Lz), (cr.Tp, cr.Tz), (cr.ep, cr.ez)):
        mean = (2*p + z)/3
        out += [mean + lam*(p-mean), mean + lam*(z-mean)]
    return Crystal(*out)


def cubic_constants(cr):
    sp, sz = cr.ep*cr.Lp/cr.Tp, cr.ez*cr.Lz/cr.Tz
    return (2*cr.ep+cr.ez)/3, (2*sp+sz)/3, np.sqrt((2*cr.Lp+cr.Lz)/3)


def occupation(hw, T, sign):
    n = 1/np.expm1(hw*meV/(kB*T))
    return n + 1 if sign > 0 else n


def wave_number(E):
    return np.sqrt(2*mass*E*meV)/hbar


def prefactor(E):
    return mass*qe**2*meV/(8*np.pi**2*eps0*hbar**3*wave_number(E))


def cubic_rate(const, E, T, sign):
    einf, es, hw = const
    if sign > 0 and E <= hw:
        return 0.0
    x = np.sqrt(E/hw)
    angle = np.arccosh(x) if sign > 0 else np.arcsinh(x)
    return (prefactor(E)*4*np.pi*hw*(1/einf-1/es)
            * occupation(hw, T, sign)*angle)


def cubic_total(const, E, T):
    return cubic_rate(const, E, T, 1) + cubic_rate(const, E, T, -1)


nodes, weights = np.polynomial.legendre.leggauss(50)
nodes, weights = (nodes[:, None]+1)/2, weights[:, None]/2
n_az = 24
azimuth = (np.arange(n_az)+0.5)[None, :]*np.pi/n_az


def rate(cr, E, beta, T, branch, sign):
    """Rate as an integral over phonon directions; mu = cos(angle k, q)."""
    def phonon(mu):
        c = (mu*np.cos(beta)
             + np.sqrt(np.maximum(1-mu*mu, 0))*np.sin(beta)*np.cos(azimuth))
        X, C = modes(cr, c*c)[branch]
        return np.sqrt(X), C
    energies = np.sqrt(modes(cr, np.linspace(0, 1, 21))[branch][0])
    if sign > 0:
        if E <= energies.min():
            return 0.0
        assert E > energies.max(), "energy inside the spread of the branch"
        edge = np.full_like(azimuth, np.sqrt(energies.mean()/E))
        for _ in range(40):
            edge = np.sqrt(phonon(edge)[0]/E)
        top = np.arccosh(1/edge)
        mu, step = edge*np.cosh(top*nodes), edge*np.sinh(top*nodes)
    else:
        edge = np.sqrt(energies.mean()/E)
        top = np.arcsinh(1/edge)
        mu, step = edge*np.sinh(top*nodes), edge*np.cosh(top*nodes)
    hw, C = phonon(mu)
    f = hw*C*occupation(hw, T, sign)*step/np.sqrt(mu*mu - sign*hw/E)
    return prefactor(E)*2*np.sum(weights*top*f)*2*np.pi/n_az


def total(cr, E, beta, T):
    return sum(rate(cr, E, beta, T, b, s) for b in (0, 1) for s in (1, -1))


xb, wb = np.polynomial.legendre.leggauss(8)


def average(function):
    """Average over electron directions (even in cos beta)."""
    return sum(w/2*function(np.arccos((x+1)/2)) for x, w in zip(xb, wb))


def final_state_rate(cr, E, beta, T, branch, sign, mp=mass, mz=mass):
    """Golden rule as an integral over final electron states."""
    x, w = np.polynomial.legendre.leggauss(90)
    x, w = x[:, None], w[:, None]
    az = (np.arange(40)+0.5)[None, :]*2*np.pi/40
    r = np.sqrt(1-x*x)
    sb, cb = np.sin(beta), np.cos(beta)
    unit = np.array([x*sb + r*np.cos(az)*cb, r*np.sin(az),
                     x*cb - r*np.cos(az)*sb])
    scale = np.sqrt(2*np.array([mp, mp, mz]))/hbar
    k = (scale*np.sqrt(E*meV)*np.array([sb, 0, cb]))[:, None, None]

    def phonon(Ef):
        q = k - scale[:, None, None]*np.sqrt(Ef*meV)*unit
        q2 = np.sum(q*q, axis=0)
        X, C = modes(cr, q[2]**2/q2)[branch]
        return np.sqrt(X), C, q2
    Ef = np.full((90, 40), E - sign*np.sqrt(modes(cr, 0.5)[branch][0]))
    for _ in range(30):
        Ef = E - sign*phonon(Ef)[0]
    h = 1e-4*E
    jac = 1 + sign*(phonon(Ef+h)[0]-phonon(Ef-h)[0])/(2*h)
    hw, C, q2 = phonon(Ef)
    strength = qe**2*hw*meV*C/(2*eps0)*occupation(hw, T, sign)
    density = np.sqrt(2)*mp*np.sqrt(mz)/hbar**3*np.sqrt(Ef*meV)
    return (np.sum(w*density*strength/(q2*jac))*2*np.pi/40
            / (4*np.pi**2*hbar))


# ---- coupling: closed form against eigenvectors and static relaxation ----
strong = Crystal(95.0**2, 80.0**2, 60.0**2, 45.0**2, 4.0, 6.0)
for cr in (gan, strong):
    for theta in (0.3, 0.8, 1.2):
        c2 = np.cos(theta)**2
        X, C = eigen_coupling(cr, theta, 0.7)
        (XT, CT), (XL, CL) = modes(cr, c2)
        assert np.allclose(X, [XT, cr.Tp, XL], rtol=1e-10)
        assert np.allclose(C, [CT, 0, CL], rtol=1e-7, atol=1e-12)
        einf, es = dielectric(cr, c2)
        D, g, _ = lattice(cr, theta, 0.7)
        relax = g @ np.linalg.solve(D, g)/einf**2
        assert np.isclose(relax, 1/einf-1/es, rtol=1e-10)
        assert np.isclose(CT+CL, relax, rtol=1e-10)

        def eps(w):
            return ((1-c2)*cr.ep*(w*w-cr.Lp)/(w*w-cr.Tp)
                    + c2*cr.ez*(w*w-cr.Lz)/(w*w-cr.Tz))
        w0, h = np.sqrt(XL), 1e-3
        slope = (eps(w0+h)-eps(w0-h))/(2*h)
        assert np.isclose(2/(w0*slope), C[2], rtol=1e-6)

# equal transverse energies: only one of three modes couples
same_T = strong._replace(Tz=strong.Tp)
C = np.sort(eigen_coupling(same_T, 0.8, 0.7)[1])
assert C[1] < 1e-12 < C[2]


def to_share(cr, theta):
    (XT, CT), (XL, CL) = modes(cr, np.cos(theta)**2)
    return XT*CT/(XL*CL)


def to_share_weak(cr, theta):
    gap = (2*cr.Lp+cr.Lz-2*cr.Tp-cr.Tz)/3
    return (np.sin(theta)*np.cos(theta)*(cr.Tp-cr.Tz)/gap)**2


dev = [abs(to_share_weak(scaled(gan, s), 0.6)/to_share(scaled(gan, s), 0.6)-1)
       for s in (0.02, 0.01)]
assert dev[0] < 0.02 and dev[1] < 0.6*dev[0]

# ---- rates: phonon-direction formula against final-state integral ----
for branch in (0, 1):
    for sign in (1, -1):
        a = rate(gan, 200., 0.6, 300., branch, sign)
        b = final_state_rate(gan, 200., 0.6, 300., branch, sign)
        assert np.isclose(a, b, rtol=2e-5), (branch, sign, a, b)
iso = scaled(gan, 0.0)
for sign in (1, -1):
    a = cubic_rate(cubic_constants(iso), 200., 300., sign)
    b = final_state_rate(iso, 200., 0.6, 300., 1, sign)
    assert np.isclose(a, b, rtol=1e-6)

# ---- first-order effect of anisotropy, by central differences ----


def relative_error(lam, beta=None):
    cr = scaled(gan, lam)
    full = (average(lambda b: total(cr, 200., b, 300.)) if beta is None
            else total(cr, 200., beta, 300.))
    return full/cubic_total(cubic_constants(cr), 200., 300.) - 1


lam = 0.02
slope_avg, slope_c, slope_p = [
    (relative_error(lam, b)-relative_error(-lam, b))/(2*lam)
    for b in (None, 0.0, np.pi/2)]
assert abs(slope_avg) < 0.01*abs(slope_c)
assert abs(slope_c/slope_p + 2) < 0.05

# ---- worked example ----
const = cubic_constants(gan)
einf, es, hw = const
print("GaN rough inputs: TO perp, z = %.0f, %.0f meV; LO perp, z = %.0f, %.0f meV"
      % tuple(np.sqrt([gan.Tp, gan.Tz, gan.Lp, gan.Lz])))
print("eps_inf perp, z = %.2f, %.2f; mass = %.2f m_e"
      % (gan.ep, gan.ez, mass_ratio))
print("eps_static perp, z = %.2f, %.2f"
      % (dielectric(gan, 0.)[1], dielectric(gan, 1.)[1]))
print("cubic averages: eps_inf = %.3f, eps_static = %.3f, LO = %.2f meV"
      % const)
print("cubic C = 1/eps_inf - 1/eps_static = %.5f" % (1/einf-1/es))
print("theta(deg)  LO(meV)  TO(meV)  C_LO     C_TO      |M_TO|^2/|M_LO|^2")
for deg in (0, 30, 45, 60, 90):
    (XT, CT), (XL, CL) = modes(gan, np.cos(np.radians(deg))**2)
    print("%6d     %7.2f  %7.2f  %.5f  %.6f  %.5f"
          % (deg, XL**0.5, XT**0.5, CL, abs(CT),
             abs(CT*XT**0.5/(CL*XL**0.5))))
print("X_TO C_TO/(X_LO C_LO) at 45 deg: full %.5f, weak-anisotropy %.5f"
      % (to_share(gan, np.pi/4), to_share_weak(gan, np.pi/4)))

E, T = 200., 300.
unit = 1e12
print("Rates at E = %.0f meV, T = %.0f K, in 1e12 per s:" % (E, T))
for name, branch, sign in (("LO-like emission", 1, 1),
                           ("TO-like emission", 0, 1),
                           ("LO-like absorption", 1, -1),
                           ("TO-like absorption", 0, -1)):
    value = average(lambda b: rate(gan, E, b, T, branch, sign))
    print("  %-19s direction average %.4f" % (name, value/unit))
print("  cubic emission %.4f, absorption %.4f"
      % (cubic_rate(const, E, T, 1)/unit, cubic_rate(const, E, T, -1)/unit))
W_avg = average(lambda b: total(gan, E, b, T))
W_c, W_p = total(gan, E, 0., T), total(gan, E, np.pi/2, T)
W_cub = cubic_total(const, E, T)
print("  total: average %.3f, along c %.3f, across c %.3f, cubic %.3f"
      % (W_avg/unit, W_c/unit, W_p/unit, W_cub/unit))
print("  directional spread (along - across)/average = %.2f %%"
      % (100*(W_c-W_p)/W_avg))
print("  slopes with anisotropy: average %.1e, along %.5f, across %.5f"
      % (slope_avg, slope_c, slope_p))
one_axis = []
for e, L, Tr in ((gan.ep, gan.Lp, gan.Tp), (gan.ez, gan.Lz, gan.Tz)):
    one_axis.append(100*(cubic_total((e, e*L/Tr, L**0.5), E, T)/W_avg-1))
print("  cubic error with only perp, only z constants: %.2f, %.2f %%"
      % tuple(one_axis))
print("Cubic error of the direction-averaged total rate, in %:")
print("  E(meV)    at 300 K    at 77 K")
for En in (39., 80., 93., 100., 150., 200., 300., 500.):
    err = [100*(cubic_total(const, En, t)
                / average(lambda b: total(gan, En, b, t))-1)
           for t in (300., 77.)]
    print("  %5.0f   %9.3f  %9.3f" % (En, *err))

Ew = 80.


def window(t, branch, sign):
    return average(lambda b: rate(gan, Ew, b, t, branch, sign))


T_cross = brentq(lambda t: np.log(window(t, 0, 1)/window(t, 1, -1)), 60, 500)
print("E = %.0f meV: TO-like emission = LO-like absorption at T = %.0f K"
      % (Ew, T_cross))
for t in (300., 77.):
    print("  %.0f K: TO-like emission %.3e, LO-like absorption %.3e per s"
          % (t, window(t, 0, 1), window(t, 1, -1)))

# ---- sizes of neglected effects; rough GaN inputs ----
D_ac, c_l, K2 = 8.3*qe, 3.9e11, 0.02
kw = wave_number(Ew)
dos = mass*kw/(2*np.pi**2*hbar**2)
W_ac = 2*np.pi/hbar*D_ac**2*kB*77/c_l*dos
W_pz = 2*np.pi/hbar*qe**2*K2*kB*77/(eps0*es)*dos/(2*kw**2)
print("  rough inputs: D = %.1f eV, c_l = %.0f GPa, K^2 = %.2f"
      % (D_ac/qe, c_l/1e9, K2))
print("  77 K acoustic %.1e, piezoelectric momentum rate %.1e per s"
      % (W_ac, W_pz))

gap_eV = 3.4
alpha_np = (1-mass_ratio)**2/gap_eV*1e-3


def band_integral(a):
    """Emission integral over final angles for E(1+aE) = hbar^2k^2/2m."""
    k1, k2 = [np.sqrt(e*(1+a*e)) for e in (E, E-hw)]
    inv_speed = (1+2*a*(E-hw))/(2*k2)
    return k2**2*inv_speed*quad(
        lambda x: 1/(k1*k1+k2*k2-2*k1*k2*x), -1, 1)[0]


print("Neglected at 200 meV: nonparabolicity (gap %.1f eV) %+.1f %% of emission"
      % (gap_eV, 100*(band_integral(alpha_np)/band_integral(0)-1)))
mp, mz = 0.205, 0.19
w_c, w_p = [final_state_rate(iso, E, b, T, 1, 1, mp*sc.m_e, mz*sc.m_e)
            for b in (0., np.pi/2)]
print("  masses perp, z = %.3f, %.3f: emission spread along - across %+.2f %%"
      % (mp, mz, 200*(w_c-w_p)/(w_c+w_p)))
print("  collision width hbar W = %.1f meV; at 80 meV, 300 K: %.2f meV"
      % (hbar*W_avg/meV,
         hbar*average(lambda b: total(gan, Ew, b, 300.))/meV))
alpha = (qe**2/(8*np.pi*eps0*hw*meV)*np.sqrt(2*mass*hw*meV)/hbar
         * (1/einf-1/es))
print("  Froehlich constant alpha = %.3f" % alpha)
density = 1e23
plasma = hbar*np.sqrt(density*qe**2/(eps0*einf*mass))/meV
Nc = 2*(mass*kB*T/(2*np.pi*hbar**2))**1.5
print("  density %.0e per cm3: plasma energy %.1f meV, (plasma/LO)^2 = %.3f"
      % (density*1e-6, plasma, (plasma/hw)**2))
print("  final-state occupation (Boltzmann) = %.1e"
      % (density/Nc*np.exp(-(E-hw)*meV/(kB*T))))
XT = modes(gan, 0.5)[0][0]
q_min = wave_number(E)*(1-np.sqrt(1-XT**0.5/E))
light2 = (hbar*sc.c*q_min/meV)**2


def polariton(X):
    """Extraordinary-wave condition with retardation, theta = 45 deg."""
    return (0.5*gan.ep*(X-gan.Lp)*(X-gan.Tz)
            + 0.5*gan.ez*(X-gan.Lz)*(X-gan.Tp)
            - X*gan.ep*gan.ez*(X-gan.Lp)*(X-gan.Lz)/light2)


X_ret = brentq(polariton, 0.99*XT, 1.01*XT, xtol=1e-11)
print("  retardation shift of TO-like energy at smallest q in emission: %.1e meV"
      % (X_ret**0.5-XT**0.5))
q_max, c_axis = wave_number(E)+wave_number(E-hw), 0.52e-9
print("  largest q in LO emission = %.2f per nm = %.2f of pi/c (c = %.2f nm)"
      % (q_max*1e-9, q_max*c_axis/np.pi, c_axis*1e9))
print("ALL CHECKS PASSED")
```

It prints:

```
GaN rough inputs: TO perp, z = 69, 66 meV; LO perp, z = 92, 91 meV
eps_inf perp, z = 5.20, 5.40; mass = 0.20 m_e
eps_static perp, z = 9.24, 10.27
cubic averages: eps_inf = 5.267, eps_static = 9.585, LO = 91.67 meV
cubic C = 1/eps_inf - 1/eps_static = 0.08554
theta(deg)  LO(meV)  TO(meV)  C_LO     C_TO      |M_TO|^2/|M_LO|^2
     0       91.00    69.00  0.08777  0.000000  0.00000
    30       91.26    68.26  0.08668  0.000338  0.00292
    45       91.52    67.51  0.08572  0.000445  0.00383
    60       91.76    66.76  0.08488  0.000330  0.00283
    90       92.00    66.00  0.08413  0.000000  0.00000
X_TO C_TO/(X_LO C_LO) at 45 deg: full 0.00282, weak-anisotropy 0.00287
Rates at E = 200 meV, T = 300 K, in 1e12 per s:
  LO-like emission    direction average 84.9014
  TO-like emission    direction average 0.2199
  LO-like absorption  direction average 3.0735
  TO-like absorption  direction average 0.0187
  cubic emission 85.2156, absorption 3.0853
  total: average 88.214, along c 88.928, across c 87.897, cubic 88.301
  directional spread (along - across)/average = 1.17 %
  slopes with anisotropy: average -1.7e-08, along 0.00748, across -0.00374
  cubic error with only perp, only z constants: -1.53, 2.66 %
Cubic error of the direction-averaged total rate, in %:
  E(meV)    at 300 K    at 77 K
     39      -0.245     -8.132
     80      -3.821    -99.903
     93       0.063      0.178
    100      -0.067     -0.030
    150       0.080      0.105
    200       0.099      0.122
    300       0.112      0.133
    500       0.119      0.140
E = 80 meV: TO-like emission = LO-like absorption at T = 155 K
  300 K: TO-like emission 1.286e+11, LO-like absorption 3.429e+12 per s
  77 K: TO-like emission 1.190e+11, LO-like absorption 1.155e+08 per s
  rough inputs: D = 8.3 eV, c_l = 390 GPa, K^2 = 0.02
  77 K acoustic 1.5e+11, piezoelectric momentum rate 2.5e+11 per s
Neglected at 200 meV: nonparabolicity (gap 3.4 eV) +0.7 % of emission
  masses perp, z = 0.205, 0.190: emission spread along - across +3.24 %
  collision width hbar W = 58.1 meV; at 80 meV, 300 K: 2.36 meV
  Froehlich constant alpha = 0.466
  density 1e+17 per cm3: plasma energy 11.4 meV, (plasma/LO)^2 = 0.016
  final-state occupation (Boltzmann) = 6.7e-04
  retardation shift of TO-like energy at smallest q in emission: -4.8e-04 meV
  largest q in LO emission = 1.78 per nm = 0.29 of pi/c (c = 0.52 nm)
ALL CHECKS PASSED
```
